# Anisotropic donor states in a Gaussian basis with a central-cell well: a numerical check

```python
"""
Donor electron in one anisotropic valley, solved with anisotropic Gaussians.
Result under test (atomic units):
  H = -(dxx+dyy)/(2 m_t) - dzz/(2 m_l) - 1/(eps r) - U0 exp(-r^2/b^2)
in the basis exp(-alpha rho^2 - beta z^2), beta = shape*alpha, gives
  * the hydrogen values E=-m/(2 eps^2), |psi(0)|^2=m^3/(pi eps^3) if m_l=m_t=m,
  * the energy of an independent coupled-channel calculation if m_l != m_t,
  * cutoff errors |psi(0)|^2 A^(-3/2) in energy and A^(-1/2) in contact density,
    where A is the largest exponent alpha and A >> 1/b^2.
m_t, m_l: transverse and longitudinal mass; eps: dielectric constant;
U0, b: depth and radius of the central-cell well.
The Gaussian eigenproblem uses numpy's extended precision (longdouble)
as a safeguard, since the basis functions are nearly linearly dependent.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, eval_legendre

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom

m_t, m_l, eps = 0.3, 1.5, 10.0
depth_ev, radius_ang = 2.0, 2.0
U0, b = depth_ev / HARTREE, radius_ang / BOHR
RATIO, K_MIN, K_REF = 2.0, -13, 16
SHAPES = (0.5, 1.0, 2.0, 4.0, 8.0)


def gaussian_elements(ai, bi, aj, bj, kappa):
    """Closed-form integrals of two unnormalized Gaussians, unit masses."""
    p, q = ai + aj, bi + bj
    S = np.pi**1.5 / (p * np.sqrt(q))
    x = (q - p) / p
    root = np.sqrt(np.maximum(np.abs(x), 1e-30))
    hyper = np.arctanh(np.where(x < 0, root, 0.0))
    integral = np.where(x < 0, hyper, np.arctan(root)) / (root * p)
    return {
        "overlap": S,
        "kin_t": 2 * ai * aj / p * S,
        "kin_l": bi * bj / q * S,
        "inv_r": 2 * np.pi * integral,
        "well": np.pi**1.5 / ((p + kappa) * np.sqrt(q + kappa)),
        "x2": S / (2 * p),
        "z2": S / (2 * q),
    }


def cholesky(A):
    """Lower factor in the precision of A, or None if A is not positive."""
    L = np.zeros_like(A)
    for j in range(len(A)):
        col = A[j:, j] - L[j:, :j] @ L[j, :j]
        if not col[0] > 0:
            return None
        L[j:, j] = col / np.sqrt(col[0])
    return L


def cholesky_solve(L, U, v):
    """Solve L U x = v with U the transpose of L."""
    w = np.zeros_like(v)
    for j in range(len(v)):
        w[j] = (v[j] - L[j, :j] @ w[:j]) / L[j, j]
    x = np.zeros_like(v)
    for j in range(len(v) - 1, -1, -1):
        x[j] = (w[j] - U[j, j + 1:] @ x[j + 1:]) / L[j, j]
    return x


def lowest_state(H, S, lower_bound):
    """H - sigma S is positive definite exactly if sigma < lowest energy."""
    low, high = lower_bound, 0.0
    L = cholesky(H - low * S)
    assert L is not None
    for _ in range(8):
        mid = (low + high) / 2
        trial = cholesky(H - mid * S)
        if trial is None:
            high = mid
        else:
            low, L = mid, trial
    U = np.ascontiguousarray(L.T)
    c = np.ones(len(H), dtype=H.dtype)
    for _ in range(30):
        c = cholesky_solve(L, U, S @ c)
        c = c / np.sqrt(c @ S @ c)
    return c @ H @ c, c


def solve_gaussian(mt, ml, well_depth, k_max, shapes=SHAPES,
                   ratio=RATIO, k_min=K_MIN):
    """Lowest state; exponents alpha = ratio^k / b^2, k = k_min..k_max."""
    alpha = np.longdouble(ratio) ** np.arange(k_min, k_max + 1.0) / b**2
    a = np.repeat(alpha, len(shapes))
    be = a * np.tile(np.array(shapes), len(alpha))
    M = gaussian_elements(a[:, None], be[:, None], a[None, :], be[None, :],
                          1 / b**2)
    norm = 1 / np.sqrt(np.diag(M["overlap"]))
    M = {name: mat * np.outer(norm, norm) for name, mat in M.items()}
    T = M["kin_t"] / mt + M["kin_l"] / ml
    H = T - M["inv_r"] / eps - well_depth * M["well"]
    # heavier isotropic mass and full well depth bound the energy from below
    bound = -max(mt, ml) / (2 * eps**2) - well_depth
    E, c = lowest_state(H, M["overlap"], bound)
    return {"E": float(E), "contact": float(c @ norm) ** 2,
            "T": float(c @ T @ c), "well": float(c @ M["well"] @ c),
            "size": len(c),
            "x_rms": float(np.sqrt(c @ M["x2"] @ c)),
            "z_rms": float(np.sqrt(c @ M["z2"] @ c))}


def solve_channels(mt, ml, well_depth, n_rad=60, l_max=20):
    """Independent road: z stretched so that the kinetic energy is isotropic,
    then even Legendre channels times radial Laguerre functions."""
    gamma = mt / ml
    lam = 3 * mt / eps
    y, wy = np.polynomial.legendre.leggauss(400)
    y, wy = 10 * (y + 1), 10 * wy
    x = y**2
    r, wr = x / (2 * lam), 2 * y * wy / (2 * lam)
    n = np.arange(n_rad)
    scale = np.sqrt(2 * lam / ((n + 1) * (n + 2)))
    X = x[:, None]
    L2 = eval_genlaguerre(n[None, :], 2, X)
    L3 = np.zeros_like(L2)
    L3[:, 1:] = eval_genlaguerre(n[None, :-1], 3, X)
    decay = np.exp(-X / 2)
    phi = scale * X * L2 * decay
    dphi = 2 * lam * scale * (L2 - X * L3 - X * L2 / 2) * decay
    assert np.allclose(phi.T @ (wr[:, None] * phi), np.eye(n_rad), atol=1e-8)
    kinetic = dphi.T @ (wr[:, None] * dphi) / (2 * mt)
    centrifugal = phi.T @ ((wr / r**2)[:, None] * phi) / (2 * mt)
    mu, wmu = np.polynomial.legendre.leggauss(80)
    g2 = 1 - mu**2 + gamma * mu**2
    pot = (-1 / (eps * r[:, None] * np.sqrt(g2))
           - well_depth * np.exp(-r[:, None]**2 * g2 / b**2))
    ls = np.arange(0, l_max + 1, 2)
    Y = [np.sqrt((2 * l + 1) / 2) * eval_legendre(l, mu) for l in ls]
    H = np.zeros((len(ls) * n_rad,) * 2)
    for i, l in enumerate(ls):
        for j in range(i + 1):
            v = pot @ (wmu * Y[i] * Y[j])
            block = phi.T @ ((wr * v)[:, None] * phi)
            if i == j:
                block = block + kinetic + l * (l + 1) * centrifugal
            si = slice(i * n_rad, (i + 1) * n_rad)
            sj = slice(j * n_rad, (j + 1) * n_rad)
            H[si, sj] = block
            H[sj, si] = block.T
    vals, vecs = eigh(H, subset_by_index=[0, 0])
    slope = 2 * lam * scale * (n + 1) * (n + 2) / 2   # d phi_n/dr at r=0
    u_slope = slope @ vecs[:n_rad, 0]
    return vals[0], u_slope**2 / (4 * np.pi) / np.sqrt(gamma)


# --- matrix elements against direct quadrature of their definitions ---
rq, wq = np.polynomial.legendre.leggauss(200)
rq, wq = 6 * (rq + 1), 6 * wq
mq, wm = np.polynomial.legendre.leggauss(80)
R, MU = rq[:, None], mq[None, :]
Z2, RHO2 = (R * MU)**2, R**2 * (1 - MU**2)
VOL = 2 * np.pi * R**2 * wq[:, None] * wm[None, :]
worst_element = 0.0
for ai, bi, aj, bj in [(0.3, 0.9, 0.5, 0.4), (1.1, 0.2, 0.6, 0.4),
                       (0.4, 0.4, 0.7, 0.7)]:
    gi = np.exp(-ai * RHO2 - bi * Z2)
    gj = np.exp(-aj * RHO2 - bj * Z2)
    direct = {
        "overlap": gi * gj,
        "kin_t": -0.5 * gi * (4 * aj**2 * RHO2 - 4 * aj) * gj,
        "kin_l": -0.5 * gi * (4 * bj**2 * Z2 - 2 * bj) * gj,
        "inv_r": gi * gj / R,
        "well": gi * gj * np.exp(-0.8 * R**2),
        "x2": gi * gj * RHO2 / 2,
        "z2": gi * gj * Z2,
    }
    formula = gaussian_elements(ai, bi, aj, bj, 0.8)
    for name, integrand in direct.items():
        numeric = np.sum(VOL * integrand)
        worst_element = max(worst_element, abs(formula[name] / numeric - 1))
assert worst_element < 1e-8

# --- isotropic hydrogen limit, also with a coarser exponent progression ---
iso = solve_gaussian(m_t, m_t, 0.0, K_REF)
coarse = solve_gaussian(m_t, m_t, 0.0, 8, ratio=3.0, k_min=-8)
E_hyd = -m_t / (2 * eps**2)
contact_hyd = m_t**3 / (np.pi * eps**3)
dev_iso, dev_coarse = 1 - iso["E"] / E_hyd, 1 - coarse["E"] / E_hyd
assert abs(dev_iso) < 5e-6
assert abs(dev_iso) < abs(dev_coarse)
assert abs(iso["contact"] / contact_hyd - 1) < 0.01

# --- anisotropic donor, without and with the central-cell well ---
cutoffs = list(range(-5, 11)) + [K_REF]
bare = {k: solve_gaussian(m_t, m_l, 0.0, k) for k in cutoffs}
cell = {k: solve_gaussian(m_t, m_l, U0, k) for k in cutoffs}
B, C = bare[K_REF], cell[K_REF]
E_chan_bare, contact_chan_bare = solve_channels(m_t, m_l, 0.0)
E_chan_cell, contact_chan_cell = solve_channels(m_t, m_l, U0)
assert abs(B["E"] - E_chan_bare) * HARTREE < 1e-5
assert abs(C["E"] - E_chan_cell) * HARTREE < 1e-5
assert abs(B["contact"] / contact_chan_bare - 1) < 0.02
assert abs(C["contact"] / contact_chan_cell - 1) < 0.02
assert abs(-B["T"] / B["E"] - 1) < 1e-4          # virial relation
# an added function cannot raise the exact lowest energy of the basis;
# a rise would point to round-off or an unconverged iteration
for runs in (bare, cell):
    assert np.all(np.diff([runs[k]["E"] for k in cutoffs]) < 0)

# --- cutoff laws ---
err_bare = {k: bare[k]["E"] - B["E"] for k in cutoffs}
err_cell = {k: cell[k]["E"] - C["E"] for k in cutoffs}
rate_bare = -np.log(err_bare[7] / err_bare[8]) / np.log(RATIO)
rate_cell = -np.log(err_cell[7] / err_cell[8]) / np.log(RATIO)
assert abs(rate_bare + 1.5) < 0.15 and abs(rate_cell + 1.5) < 0.15
error_ratio = err_cell[8] / err_bare[8]
contact_ratio = C["contact"] / B["contact"]
assert abs(error_ratio / contact_ratio - 1) < 0.10
step_1 = cell[8]["contact"] - cell[7]["contact"]
step_2 = cell[9]["contact"] - cell[8]["contact"]
rate_contact = np.log(step_2 / step_1) / np.log(RATIO)
assert abs(rate_contact + 0.5) < 0.1
assert all(err_cell[k] > err_bare[k] for k in range(-5, 9))

shape_sets = [(2.0,), (1.0, 2.0, 4.0), SHAPES]
shape_runs = [solve_gaussian(m_t, m_l, 0.0, K_REF, s) for s in shape_sets]
shift = (B["E"] - C["E"]) * HARTREE
first_order = U0 * B["well"] * HARTREE

print(f"masses m_t, m_l (electron masses): {m_t}, {m_l}; eps: {eps}")
print(f"well depth U0: {depth_ev} eV; well radius b: {radius_ang} angstrom")
print(f"well exponent 1/b^2: {1/radius_ang**2:.4f} angstrom^-2")
print(f"transverse Bohr radius eps/m_t: {eps/m_t*BOHR:.3f} angstrom")
print(f"exponent ratio: {RATIO}; lowest k: {K_MIN}; highest k: {K_REF}")
print(f"shapes beta/alpha: {SHAPES}; basis size: {B['size']}")
print(f"worst relative deviation of matrix elements: {worst_element:.1e}")
print("ISOTROPIC LIMIT (m_l = m_t, no well)")
print(f"  energy, Gaussian basis: {iso['E']*HARTREE:.8f} eV")
print(f"  energy, hydrogen formula: {E_hyd*HARTREE:.8f} eV")
print(f"  relative energy error, exponent ratio 2: {dev_iso:.2e}")
print(f"  relative energy error, exponent ratio 3: {dev_coarse:.2e}")
print(f"  contact density, basis: {iso['contact']/BOHR**3:.4e} angstrom^-3")
print(f"  contact density, formula: {contact_hyd/BOHR**3:.4e} angstrom^-3")
print("ANISOTROPIC, NO WELL: effect of the set of shapes")
for s, run in zip(shape_sets, shape_runs):
    print(f"  shapes {s}: energy {run['E']*HARTREE:.7f} eV")
print(f"  virial ratio -<T>/E (1 for the exact state): {-B['T']/B['E']:.7f}")
print("MAIN RESULTS (Gaussian basis | coupled channels)")
print(f"  E no well: {B['E']*HARTREE:.7f} | {E_chan_bare*HARTREE:.7f} eV")
print(f"  E with well: {C['E']*HARTREE:.7f} | {E_chan_cell*HARTREE:.7f} eV")
print(f"  E no well, with well: {B['E']:.8f}, {C['E']:.8f} hartree")
print(f"  contact no well: {B['contact']/BOHR**3:.4e} | "
      f"{contact_chan_bare/BOHR**3:.4e} angstrom^-3")
print(f"  contact with well: {C['contact']/BOHR**3:.4e} | "
      f"{contact_chan_cell/BOHR**3:.4e} angstrom^-3")
print(f"  central-cell shift, full: {shift:.6f} eV")
print(f"  central-cell shift, first order: {first_order:.6f} eV")
print(f"  rms x, z no well: {B['x_rms']*BOHR:.3f}, "
      f"{B['z_rms']*BOHR:.3f} angstrom")
print(f"  rms x, z with well: {C['x_rms']*BOHR:.3f}, "
      f"{C['z_rms']*BOHR:.3f} angstrom")
print("CONVERGENCE: K, A (angstrom^-2), energy errors without and with well")
print("  (eV, relative to highest K), shift (eV), contact with well (A^-3)")
for k in (-5, -4, -2, 0, 1, 2, 4, 6, 8, 10, K_REF):
    sh = (bare[k]["E"] - cell[k]["E"]) * HARTREE
    print(f"  {k:2d} {RATIO**k/radius_ang**2:10.4f} "
          f"{err_bare[k]*HARTREE:.3e} {err_cell[k]*HARTREE:.3e} "
          f"{sh:.6f} {cell[k]['contact']/BOHR**3:.4e}")
print(f"energy-error power of A, no well (K=7 to 8): {rate_bare:.3f}")
print(f"energy-error power of A, with well (K=7 to 8): {rate_cell:.3f}")
print(f"contact-density power of A, with well (K=7 to 9): {rate_contact:.3f}")
print(f"ratio of energy errors with/without well at K=8: {error_ratio:.3f}")
print(f"ratio of contact densities with/without well: {contact_ratio:.3f}")
print("success")
```

Output:

```
masses m_t, m_l (electron masses): 0.3, 1.5; eps: 10.0
well depth U0: 2.0 eV; well radius b: 2.0 angstrom
well exponent 1/b^2: 0.2500 angstrom^-2
transverse Bohr radius eps/m_t: 17.639 angstrom
exponent ratio: 2.0; lowest k: -13; highest k: 16
shapes beta/alpha: (0.5, 1.0, 2.0, 4.0, 8.0); basis size: 150
worst relative deviation of matrix elements: 6.7e-15
ISOTROPIC LIMIT (m_l = m_t, no well)
  energy, Gaussian basis: -0.04081708 eV
  energy, hydrogen formula: -0.04081708 eV
  relative energy error, exponent ratio 2: 3.86e-09
  relative energy error, exponent ratio 3: 2.89e-05
  contact density, basis: 5.7985e-05 angstrom^-3
  contact density, formula: 5.7998e-05 angstrom^-3
ANISOTROPIC, NO WELL: effect of the set of shapes
  shapes (2.0,): energy -0.0629451 eV
  shapes (1.0, 2.0, 4.0): energy -0.0645797 eV
  shapes (0.5, 1.0, 2.0, 4.0, 8.0): energy -0.0645797 eV
  virial ratio -<T>/E (1 for the exact state): 1.0000000
MAIN RESULTS (Gaussian basis | coupled channels)
  E no well: -0.0645797 | -0.0645797 eV
  E with well: -0.0928526 | -0.0928526 eV
  E no well, with well: -0.00237326, -0.00341227 hartree
  contact no well: 2.4498e-04 | 2.4505e-04 angstrom^-3
  contact with well: 1.1516e-03 | 1.1518e-03 angstrom^-3
  central-cell shift, full: 0.028273 eV
  central-cell shift, first order: 0.014542 eV
  rms x, z no well: 13.269, 7.191 angstrom
  rms x, z with well: 9.769, 5.059 angstrom
CONVERGENCE: K, A (angstrom^-2), energy errors without and with well
  (eV, relative to highest K), shift (eV), contact with well (A^-3)
  -5     0.0078 1.037e-03 1.345e-02 0.015864 2.8617e-04
  -4     0.0156 4.105e-04 7.814e-03 0.020869 4.6254e-04
  -2     0.0625 5.778e-05 1.003e-03 0.027327 8.7795e-04
   0     0.2500 7.598e-06 3.762e-05 0.028243 1.0594e-03
   1     0.5000 2.723e-06 1.313e-05 0.028262 1.0875e-03
   2     1.0000 9.720e-07 4.572e-06 0.028269 1.1067e-03
   4     4.0000 1.228e-07 5.756e-07 0.028272 1.1294e-03
   6    16.0000 1.544e-08 7.232e-08 0.028273 1.1407e-03
   8    64.0000 1.934e-09 9.062e-09 0.028273 1.1463e-03
  10   256.0000 2.417e-10 1.132e-09 0.028273 1.1492e-03
  16 16384.0000 0.000e+00 0.000e+00 0.028273 1.1516e-03
energy-error power of A, no well (K=7 to 8): -1.499
energy-error power of A, with well (K=7 to 8): -1.509
contact-density power of A, with well (K=7 to 9): -0.513
ratio of energy errors with/without well at K=8: 4.685
ratio of contact densities with/without well: 4.701
success
```
